**Field-induced bands of ABA and ABC trilayer graphene**

The program tests how layer potentials (+D, 0, −D) act on trilayer graphene, with q = ħvk measured from K and g1 the vertical hopping. Symbolic algebra asserts that the characteristic polynomials obey P_ABC = P_ABA + g1⁴(E² − D²), and a lattice Hamiltonian built from atom positions asserts the matching determinants. Further assertions cover the ABA touching ring q = D, its slope, parity mixing and density of states, the small-bias ABC gap, the nodes left by trigonal warping, and the first-order splitting of the ring. At D = 50.25 meV the two-hopping model leaves ABA gapless and gives ABC a gap of 91.8 meV. With all hoppings, at rough parameter values, the output shows a separation of 2.9 meV for ABA, a small gap and not an overlap, and 76.5 meV for ABC. The ABC value depends on the relative sign chosen for g2 and g3: reversing it gives about 86 meV. A 10 meV shift of the middle layer alone opens 9.7 meV in two-hopping ABA, so the gapless result depends on an odd potential. The program also prints layer charges, the external field needed and thermal carrier densities at 77 K and 300 K.

## Numerical verification

```python
"""
Result under test: with hoppings g0 and g1 only, potentials (+D, 0, -D) on the
layers of trilayer graphene
leave ABA stacking gapless (bands touch at K and on the ring q = D), while ABC
stacking gains a gap. With P(E^2) the characteristic polynomial,
    P_ABC = P_ABA + g1^4 (E^2 - D^2),   det H_ABA = -q^2 (q^2 - D^2)^2.
Symbols: q = hbar*v*k (eV), k measured from K; D = bias (eV); g0, g1 = in-plane
and vertical hopping; g2..g5 = weaker hoppings; r3 = g3/g0, r4 = g4/g0;
dimer = extra energy of vertically bonded sites; mid = middle-layer shift.
Site order: A1 B1 A2 B2 A3 B3. Energies in eV, lengths in nm.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq, minimize_scalar

# Rough typical graphene parameters
g0, g1, g2, g3, g4, g5, dimer = 3.1, 0.38, -0.02, 0.3, 0.1, 0.04, 0.04
a_lat, spacing = 0.246, 0.335
hv = np.sqrt(3) / 2 * a_lat * g0
r3, r4 = g3 / g0, g4 / g0
field_MV_cm = 1.5
D = field_MV_cm * 0.1 * spacing      # 1 MV/cm = 0.1 V/nm
FULL = dict(r3=r3, r4=r4, g2=g2, g5=g5, dimer=dimer)


def hamiltonian(stack, z, bias, mid=0.0, r3=0.0, r4=0.0, g2=0.0, g5=0.0,
                dimer=0.0):
    """Batch of 6x6 matrices; z = q*exp(i*angle)."""
    z = np.atleast_1d(z).astype(complex).ravel()
    zc = z.conj()
    h = np.zeros((z.size, 6, 6), complex)
    for layer in range(3):
        h[:, 2 * layer, 2 * layer + 1] = zc
    h[:, 0, 2], h[:, 0, 3] = -r4 * zc, r3 * z
    h[:, 1, 2], h[:, 1, 3] = g1, -r4 * zc
    if stack == "ABA":
        h[:, 2, 4], h[:, 3, 4] = -r4 * z, r3 * zc
        h[:, 2, 5], h[:, 3, 5] = g1, -r4 * z
        h[:, 0, 4], h[:, 1, 5] = g2 / 2, g5 / 2
        bonded = [1, 2, 5]
    else:
        h[:, 2, 4], h[:, 2, 5] = -r4 * zc, r3 * z
        h[:, 3, 4], h[:, 3, 5] = g1, -r4 * zc
        h[:, 0, 5] = g2 / 2
        bonded = [1, 2, 3, 4]
    h = h + h.conj().transpose(0, 2, 1)
    diag = np.array([bias, bias, mid, mid, -bias, -bias], float)
    diag[bonded] += dimer
    return h + np.diag(diag)


def levels(stack, z, bias, **kw):
    return np.linalg.eigvalsh(hamiltonian(stack, z, bias, **kw))


# --- Symbolic characteristic polynomials of the two stackings
E, qs, gs, ds = sp.symbols("E q g D", real=True)


def symbolic_polynomial(bonds):
    m = sp.diag(ds, ds, 0, 0, -ds, -ds)
    for i, j in [(0, 1), (2, 3), (4, 5)]:
        m[i, j] = m[j, i] = qs
    for i, j in bonds:
        m[i, j] = m[j, i] = gs
    return sp.expand((E * sp.eye(6) - m).det(method="berkowitz"))


p_aba = symbolic_polynomial([(1, 2), (2, 5)])
p_abc = symbolic_polynomial([(1, 2), (3, 4)])
claimed = (E**6 - (3*qs**2 + 2*gs**2 + 2*ds**2) * E**4
           + (3*qs**4 + 2*gs**2*qs**2 + 2*gs**2*ds**2 + ds**4) * E**2
           - qs**2 * (qs**2 - ds**2)**2)
assert sp.expand(p_aba - claimed) == 0
assert sp.expand(p_abc - p_aba - gs**4 * (E**2 - ds**2)) == 0


# --- Lattice Hamiltonian built from atom positions, no expansion about K
def lattice_hamiltonian(shifts, k, bias):
    bond = a_lat / np.sqrt(3)
    tau = np.array([0.0, bond])
    v1 = np.array([a_lat, 0.0])
    v2 = np.array([a_lat / 2, a_lat * np.sqrt(3) / 2])
    pos = [(s + sub) * tau for s in shifts for sub in (0, 1)]
    h = np.diag(np.repeat([bias, 0.0, -bias], 2)).astype(complex)
    for i in range(6):
        for j in range(6):
            for m in range(-4, 5):
                for n in range(-4, 5):
                    d = pos[j] + m * v1 + n * v2 - pos[i]
                    dist, dl = np.hypot(*d), abs(i // 2 - j // 2)
                    if dl == 0 and abs(dist - bond) < 1e-6:
                        h[i, j] += g0 * np.exp(1j * np.dot(k, d))
                    elif dl == 1 and dist < 1e-6:
                        h[i, j] += g1
    return h


K = np.array([4 * np.pi / (3 * a_lat), 0.0])
for offset in ([0.1, 0.05], [-0.2, 0.3], [0.5, -0.4]):
    h_aba = lattice_hamiltonian((0, 1, 0), K + offset, D)
    h_abc = lattice_hamiltonian((0, 1, 2), K + offset, D)
    assert np.allclose(h_aba, h_aba.conj().T)
    x = abs(h_aba[0, 1])**2
    det_aba = np.linalg.det(h_aba).real
    det_abc = np.linalg.det(h_abc).real
    assert abs(det_aba + x * (x - D**2)**2) < 1e-9
    assert abs(det_abc - det_aba + g1**4 * D**2) < 1e-9
step = brentq(lambda s: abs(lattice_hamiltonian(
    (0, 1, 0), K - [s, 0], D)[0, 1]) - D, 0.0, 0.3, xtol=1e-14)
lattice_node = np.linalg.eigvalsh(
    lattice_hamiltonian((0, 1, 0), K - [step, 0], D))[2:4]
assert np.max(abs(lattice_node)) < 1e-9

# --- ABA ring, slopes and hybridisation
assert np.max(abs(levels("ABA", D * np.exp(0.7j), D)[0, 2:4])) < 1e-10
ring_slope = D / np.hypot(g1, D)
k_slope = D / np.sqrt(2 * g1**2 + D**2)
small = 1e-4 * D
assert abs(levels("ABA", D + small, D)[0, 3] / small / ring_slope - 1) < 2e-3
assert abs(levels("ABA", small, D)[0, 3] / small / k_slope - 1) < 2e-3
odd = np.zeros((6, 2))
odd[0, 0] = odd[1, 1] = 1 / np.sqrt(2)
odd[4, 0] = odd[5, 1] = -1 / np.sqrt(2)
vec = np.linalg.eigh(hamiltonian("ABA", D, D)[0])[1][:, 2:4]
odd_pair = np.sum(abs(odd.T @ vec)**2)
s_w = D**2 / (2 * g1**2)
assert abs(odd_pair - (0.5 + s_w / (1 + 2 * s_w))) < 1e-8
vec0 = np.linalg.eigh(hamiltonian("ABA", D, 0.0)[0])[1]
w0 = np.sum(abs(odd.T @ vec0)**2, axis=0)
assert np.max(np.minimum(w0, 1 - w0)) < 1e-10

# --- Density of states at zero energy by counting states in a thin window
window = 5e-5
q_grid = np.linspace(0, 2 * D, 40001)


def counted_dos(bias):
    e = levels("ABA", q_grid, bias)[:, 3:]
    hits = np.sum((e > 0) & (e < window), axis=1)
    return 4 * np.sum(q_grid * hits) * (q_grid[1] - q_grid[0]) / (
        2 * np.pi * hv**2 * window)


dos_field = 4 * np.hypot(g1, D) / (np.pi * hv**2)
dos_zero = np.sqrt(2) * g1 / (np.pi * hv**2)
dos_field_num, dos_zero_num = counted_dos(D), counted_dos(0.0)
assert abs(dos_field_num / dos_field - 1) < 0.03   # window and grid width
assert abs(dos_zero_num / dos_zero - 1) < 0.03


# --- ABC gap
def abc_minimum(bias):
    top = 3 * np.sqrt(g1 * bias)
    res = minimize_scalar(lambda q: levels("ABC", q, bias)[0, 3],
                          bounds=(0, top), method="bounded",
                          options={"xatol": 1e-9})
    return res.x, 2 * res.fun


coef = (2 / 3) * np.sqrt(2 / 3)
tiny = 1e-3 * g1
q_tiny, gap_tiny = abc_minimum(tiny)
assert abs((1 - gap_tiny / (2 * tiny)) * g1 / tiny / coef - 1) < 0.02
assert abs(q_tiny**2 / (g1 * tiny * np.sqrt(2 / 3)) - 1) < 0.02
q_abc, gap_abc = abc_minimum(D)
gap_approx = 2 * D * (1 - coef * D / g1)
assert abs(gap_approx / gap_abc - 1) < 0.05

# --- Trigonal warping: isolated nodes; the total winding forces at least one
root = np.hypot(g1 * r3, D)
q_outer, q_inner = root + g1 * r3, root - g1 * r3
for n in range(3):
    turn = np.exp(2j * np.pi * n / 3)
    for node in (q_outer * turn, -q_inner * turn):
        assert np.max(abs(levels("ABA", node, D, r3=r3)[0, 2:4])) < 1e-9
assert levels("ABA", -q_outer, D, r3=r3)[0, 3] > 1e-4
plus, minus = np.zeros((6, 3)), np.zeros((6, 3))
plus[2, 0] = minus[3, 0] = 1
r = 1 / np.sqrt(2)
plus[[0, 4], 1], plus[[1, 5], 2] = [r, r], [r, -r]
minus[[0, 4], 1], minus[[1, 5], 2] = [r, -r], [r, r]
circle = 0.5 * np.exp(1j * np.linspace(0, 2 * np.pi, 721))
h_circle = hamiltonian("ABA", circle, D, r3=r3)
assert np.max(abs(plus.T @ h_circle @ plus)) < 1e-12
assert np.max(abs(minus.T @ h_circle @ minus)) < 1e-12
phase = np.unwrap(np.angle(np.linalg.det(plus.T @ h_circle @ minus)))
winding = (phase[-1] - phase[0]) / (2 * np.pi)
assert abs(winding + 1) < 1e-6

# --- First-order splitting of the ring by symmetry-breaking terms
shift = 0.01
e_plus = (g2 / 2 + dimer - g5 / 2) / 2


def e_minus(mid):
    return (mid + 2 * r4 * D**2 / g1
            + s_w * (dimer + g5 / 2 - g2 / 2)) / (1 + 2 * s_w)


t = 1e-4
weak = levels("ABA", D, D, mid=t * shift, r4=t * r4, g2=t * g2, g5=t * g5,
              dimer=t * dimer)[0, 2:4] / t
assert np.allclose(np.sort(weak), np.sort([e_plus, e_minus(shift)]), atol=5e-5)


# --- Signed separation of bands 3 and 4: negative = overlap, positive = gap
# if larger than the grid error (the zero-bias ABC value is not)
polar = (np.linspace(0, 0.25, 1001)[:, None]
         * np.exp(1j * np.linspace(0, np.pi / 3, 25))[None, :]).ravel()


def separation(stack, bias, **kw):
    e = levels(stack, polar, bias, **kw)
    return e[:, 3].min() - e[:, 2].max()


biases = [0.0, D / 2, D, 2 * D]
sep_aba = [separation("ABA", b, **FULL) for b in biases]
sep_abc = [separation("ABC", b, **FULL) for b in biases]
assert sep_aba[0] < 5e-4             # mirror-protected crossing, grid width
assert abs(sep_aba[2]) < 0.2 * sep_abc[2]
k_levels = levels("ABA", 0.0, D, **FULL)[0]
k_split = k_levels[3] - k_levels[2]
assert abs(k_split / abs(dimer - g5 / 2) - 1) < 0.03
simple_shift = separation("ABA", D, mid=shift)
assert 0.5 * shift < simple_shift < 1.05 * shift
full_up = separation("ABA", D, mid=shift, **FULL)
full_down = separation("ABA", D, mid=-shift, **FULL)

# --- Layer charges and the external field that sustains the bias
cutoff, eps_layer, eps_hbn, breakdown = 3.0, 2.0, 3.5, 5.0
q_charge = cutoff * np.linspace(0, 1, 6001)**2


def layer_charges(stack):
    v = np.linalg.eigh(hamiltonian(stack, q_charge, D))[1][:, :, :3]
    site = np.sum(abs(v)**2, axis=2)
    layer = site.reshape(-1, 3, 2).sum(axis=2) - 1
    return 4 * trapezoid(q_charge[:, None] * layer, q_charge, axis=0) / (
        2 * np.pi * hv**2)           # electrons per nm^2


external, charge = {}, {}
for stack in ("ABA", "ABC"):
    n = layer_charges(stack)
    assert n[0] < 0 and abs(n[1]) < 1e-6 and abs(n[0] + n[2]) < 1e-6
    charge[stack] = n[0]
    screening = const.e * abs(n[0]) * 1e18 / const.epsilon_0 * 1e-8  # MV/cm
    external[stack] = eps_layer * field_MV_cm + screening

# --- Thermal electrons at neutrality
q_th = np.linspace(0, 1.0, 8001)


def thermal_density(stack, temperature):
    kt = const.k * temperature / const.e
    e = levels(stack, q_th, D)[:, 3:]
    f = np.sum(1 / (np.exp(np.minimum(e / kt, 600)) + 1), axis=1)
    return 4 * trapezoid(q_th * f, q_th) / (2 * np.pi * hv**2) * 1e14


thermal = {(s, T): thermal_density(s, T)
           for s in ("ABA", "ABC") for T in (77, 300)}
assert all(thermal["ABA", T] > thermal["ABC", T] for T in (77, 300))

# --- Printed numbers
print(f"rough hoppings g0, g1: {g0}, {g1} eV")
print(f"rough hoppings g2, g3, g4, g5: {g2}, {g3}, {g4}, {g5} eV")
print(f"rough dimer-site energy: {dimer} eV")
print(f"lattice constant, layer spacing: {a_lat}, {spacing} nm")
print(f"hbar*v: {hv:.4f} eV nm")
print(f"screened interlayer field: {field_MV_cm} MV/cm")
print(f"bias D: {D:.5f} eV")
print(f"ABA ring radius k = D/(hbar v): {D/hv:.4f} 1/nm")
print(f"ABA ring slope / v: {ring_slope:.4f}")
print(f"ABA slope at K / v: {k_slope:.4f}")
print(f"odd weight summed over the two ring null states: {odd_pair:.4f}")
print(f"ABA DOS at E=0, field on, formula: {dos_field*1e14:.3e} 1/(eV cm^2)")
print(f"ABA DOS at E=0, field on, counted: {dos_field_num*1e14:.3e} 1/(eV cm^2)")
print(f"ABA DOS at E=0, field off, formula: {dos_zero*1e14:.3e} 1/(eV cm^2)")
print(f"ABA DOS at E=0, field off, counted: {dos_zero_num*1e14:.3e} 1/(eV cm^2)")
print(f"ABC gap, two-hopping model: {gap_abc*1e3:.2f} meV")
print(f"ABC gap, small-bias formula: {gap_approx*1e3:.2f} meV")
print(f"ABC splitting at K, 2D: {2*D*1e3:.2f} meV")
print(f"ABC gap edge at k: {q_abc/hv:.4f} 1/nm")
print(f"warped ABA nodes, outer and inner k: {q_outer/hv:.4f}, "
      f"{q_inner/hv:.4f} 1/nm")
print(f"winding of det D on the large circle: {winding:.3f}")
print(f"first-order ring levels E+, E- (mid = 0): {e_plus*1e3:.2f}, "
      f"{e_minus(0.0)*1e3:.2f} meV")
print("all hoppings; separation > 0 is a gap if above grid error, < 0 an overlap:")
for b, s1, s2 in zip(biases, sep_aba, sep_abc):
    print(f"  bias {b*1e3:6.2f} meV: ABA {s1*1e3:7.2f} meV, ABC {s2*1e3:7.2f} meV")
print(f"ABA splitting at K, all hoppings: {k_split*1e3:.2f} meV")
print(f"middle-layer shift tried: {shift*1e3:.1f} meV")
print(f"ABA separation, two hoppings, shift up: {simple_shift*1e3:.2f} meV")
print(f"ABA separation, all hoppings, shift up: {full_up*1e3:.2f} meV")
print(f"ABA separation, all hoppings, shift down: {full_down*1e3:.2f} meV")
print(f"charge integral cutoff: {cutoff} eV; interlayer permittivity: {eps_layer}")
print(f"rough BN permittivity: {eps_hbn}; rough breakdown: {breakdown} MV/cm")
for s in ("ABA", "ABC"):
    print(f"{s} electrons on layer 1: {charge[s]*1e14:.3e} 1/cm^2")
    print(f"{s} external field D/eps0: {external[s]:.2f} MV/cm")
    print(f"{s} field inside BN: {external[s]/eps_hbn:.2f} MV/cm")
for T in (77, 300):
    print(f"thermal energy at {T} K: {const.k*T/const.e*1e3:.2f} meV")
    print(f"thermal electrons at {T} K: ABA {thermal['ABA', T]:.3e}, "
          f"ABC {thermal['ABC', T]:.3e} 1/cm^2")
    print(f"ratio ABA/ABC at {T} K: {thermal['ABA', T]/thermal['ABC', T]:.3g}")
print("done: every assertion held")
```

Running it gives:

```
rough hoppings g0, g1: 3.1, 0.38 eV
rough hoppings g2, g3, g4, g5: -0.02, 0.3, 0.1, 0.04 eV
rough dimer-site energy: 0.04 eV
lattice constant, layer spacing: 0.246, 0.335 nm
hbar*v: 0.6604 eV nm
screened interlayer field: 1.5 MV/cm
bias D: 0.05025 eV
ABA ring radius k = D/(hbar v): 0.0761 1/nm
ABA ring slope / v: 0.1311
ABA slope at K / v: 0.0931
odd weight summed over the two ring null states: 0.5086
ABA DOS at E=0, field on, formula: 1.119e+14 1/(eV cm^2)
ABA DOS at E=0, field on, counted: 1.121e+14 1/(eV cm^2)
ABA DOS at E=0, field off, formula: 3.922e+13 1/(eV cm^2)
ABA DOS at E=0, field off, counted: 3.924e+13 1/(eV cm^2)
ABC gap, two-hopping model: 91.81 meV
ABC gap, small-bias formula: 93.27 meV
ABC splitting at K, 2D: 100.50 meV
ABC gap edge at k: 0.2049 1/nm
warped ABA nodes, outer and inner k: 0.1500, 0.0386 1/nm
winding of det D on the large circle: -1.000
first-order ring levels E+, E- (mid = 0): 5.00, 1.02 meV
all hoppings; separation > 0 is a gap if above grid error, < 0 an overlap:
  bias   0.00 meV: ABA   -0.22 meV, ABC    0.03 meV
  bias  25.13 meV: ABA    1.94 meV, ABC   36.54 meV
  bias  50.25 meV: ABA    2.93 meV, ABC   76.46 meV
  bias 100.50 meV: ABA    4.92 meV, ABC  140.14 meV
ABA splitting at K, all hoppings: 20.17 meV
middle-layer shift tried: 10.0 meV
ABA separation, two hoppings, shift up: 9.73 meV
ABA separation, all hoppings, shift up: 1.40 meV
ABA separation, all hoppings, shift down: 3.54 meV
charge integral cutoff: 3.0 eV; interlayer permittivity: 2.0
rough BN permittivity: 3.5; rough breakdown: 5.0 MV/cm
ABA electrons on layer 1: -8.549e+11 1/cm^2
ABA external field D/eps0: 4.55 MV/cm
ABA field inside BN: 1.30 MV/cm
ABC electrons on layer 1: -2.443e+12 1/cm^2
ABC external field D/eps0: 7.42 MV/cm
ABC field inside BN: 2.12 MV/cm
thermal energy at 77 K: 6.64 meV
thermal electrons at 77 K: ABA 2.953e+11, ABC 2.291e+09 1/cm^2
ratio ABA/ABC at 77 K: 129
thermal energy at 300 K: 25.85 meV
thermal electrons at 300 K: ABA 9.571e+11, ABC 6.097e+11 1/cm^2
ratio ABA/ABC at 300 K: 1.57
done: every assertion held
```
